**Speed ratio of the edges of a self-similarly growing truncated triangle**

For a hexagon with $120^\circ$ angles and alternating edges $a$ (long) and $b$ (short), the program tests $v_b/v_a=(2r+1)/(r+2)$, where $r=a/b$ and $v_a$, $v_b$ are the normal speeds of the long and short edges. It builds the outline by walking along its edges, and separately finds edge lengths by intersecting the edge lines. A numerical root search on the second construction recovers $v_b/v_a=1.4$ from $r=3$ without using the formula. The program also asserts that magnification about an off-centre point leaves the ratio of mean speeds at 1.4, and that mean edge lengths give the ratio of mean distances for twenty sets of six unequal distances. Outside the range $1/2<v_b/v_a<2$, it finds three edges left at each of the two ratios tried, 0.49 and 2.10. For a flake with $a=30$ µm and $b=10$ µm grown in 600 s, the output gives speeds of 24.06 and 33.68 nm/s. The seeds, reading errors, uneven supply and altered last stage tried for this flake each shift the ratio by less than 4%.

## Numerical check

```python
# Result under test: a hexagon with 120-degree angles and alternating edges
# a (long) and b (short), r = a/b, that grows self-similarly has
#     v_b / v_a = (2 r + 1) / (r + 2),   equal to 1.4 for r = 3.
# v_a, v_b: normal speeds of the long and short edges.
# h_a, h_b: distances of the long and short edge lines from the centre.
# Lengths in micrometres, times in seconds, printed speeds in nm/s.
import numpy as np
from scipy.optimize import brentq

ANGLES = np.arange(6) * np.pi / 3       # normals; even: long, odd: short


def speed_ratio(r):
    """Derived formula: short-edge speed over long-edge speed."""
    return (2 * r + 1) / (r + 2)


def walk_hexagon(a, b):
    """Vertices from walking along the edges; outward normals; closing gap."""
    normals = np.column_stack([np.cos(ANGLES), np.sin(ANGLES)])
    tangents = np.column_stack([-np.sin(ANGLES), np.cos(ANGLES)])
    steps = tangents * np.array([a, b] * 3)[:, None]
    ends = np.cumsum(steps, axis=0)
    vertices = ends - steps             # starting point of each edge
    return vertices, normals, np.linalg.norm(ends[-1])


def centre_distances(a, b):
    """Distances of all six edge lines from the centre of the hexagon."""
    vertices, normals, _ = walk_hexagon(a, b)
    return np.sum(normals * (vertices - vertices.mean(axis=0)), axis=1)


def edge_lengths(h, angles=ANGLES):
    """Edge lengths of the region n_i.x <= h_i, by intersecting its lines."""
    h = np.asarray(h, dtype=float)
    n = np.column_stack([np.cos(angles), np.sin(angles)])
    lengths = np.zeros(len(h))
    for i in range(len(h)):
        along = []
        for j in range(len(h)):
            m = np.array([n[i], n[j]])
            if abs(np.linalg.det(m)) < 1e-9:
                continue                # same or parallel line
            p = np.linalg.solve(m, [h[i], h[j]])
            if np.all(n @ p <= h + 1e-9 * np.max(h)):
                along.append(p @ np.array([-n[i, 1], n[i, 0]]))
        if len(along) > 1:
            lengths[i] = max(along) - min(along)
    return lengths


def length_ratio(h):
    lengths = edge_lengths(h)
    return lengths[0] / lengths[1]


def alternating(x, y):
    return np.array([x, y] * 3, dtype=float)


# ---------- worked example ----------
a, b, t = 30.0, 10.0, 600.0
r = a / b
vertices, normals, gap = walk_hexagon(a, b)
assert gap < 1e-9
h = centre_distances(a, b)
h_a, h_b = h[0], h[1]
assert np.allclose(h, alternating(h_a, h_b))
v_a, v_b = h_a / t, h_b / t
ratio = v_b / v_a
side_long = edge_lengths(h[::2], ANGLES[::2])[0]
side_short = edge_lengths(h[1::2], ANGLES[1::2])[0]
assert np.isclose(side_long, a + 2 * b)
assert np.isclose(side_short, 2 * a + b)
assert np.isclose(h_a, (a + 2 * b) / (2 * np.sqrt(3)))
assert np.isclose(h_b, (2 * a + b) / (2 * np.sqrt(3)))
assert np.isclose(ratio, speed_ratio(r)) and np.isclose(ratio, 1.4)

print("EXAMPLE FLAKE")
print(f"long edge a = {a:.1f} um, short edge b = {b:.1f} um")
print(f"length ratio r = {r:.2f}, growth time = {t:.0f} s")
print(f"side of triangle from long edges = {side_long:.2f} um")
print(f"side of triangle from short edges = {side_short:.2f} um")
print(f"distance h_a = {h_a:.3f} um, h_b = {h_b:.3f} um")
print(f"speed v_a = {1e3*v_a:.2f} nm/s, v_b = {1e3*v_b:.2f} nm/s")
print(f"speed ratio v_b/v_a = {ratio:.4f}")

# Lengthening rates from two nearby times of the growing region
dt = 1.0
growth = (edge_lengths(alternating(v_a, v_b) * (t + dt))
          - edge_lengths(alternating(v_a, v_b) * (t - dt))) / (2 * dt)
assert np.isclose(growth[0] / growth[1], r)
print(f"lengthening rate: long {1e3*growth[0]:.2f} nm/s,"
      f" short {1e3*growth[1]:.2f} nm/s")

# ---------- inverse problem solved without the derived formula ----------
root = brentq(lambda q: length_ratio(alternating(1, q)) - r, 1.0, 1.9)
assert abs(root - 1.4) < 1e-8
print(f"speed ratio from root search = {root:.6f}")
for q in (0.6, 0.9, 1.2, 1.7, 1.95):
    assert np.isclose(length_ratio(alternating(1, q)),
                      (2 * q - 1) / (2 - q))

# ---------- magnification about central and off-centre points ----------
centre = vertices.mean(axis=0)
eps = 1e-3
print("MAGNIFICATION BY 0.1% ABOUT A FIXED POINT")
for name, shift in (("centre", (0.0, 0.0)), ("off-centre", (3.0, 2.0))):
    point = centre + np.array(shift)
    larger = point + (1 + eps) * (vertices - point)
    advance = np.sum(normals * (larger - vertices), axis=1)
    assert np.all(advance > 0)
    mean_ratio = advance[1::2].mean() / advance[::2].mean()
    assert np.isclose(mean_ratio, speed_ratio(r))
    equal_speeds = np.ptp(advance[::2]) < 1e-9
    assert equal_speeds == (name == "centre")
    print(f"{name}: long-edge advances (nm) "
          + ", ".join(f"{1e3*x:.2f}" for x in advance[::2])
          + f"; ratio of means {mean_ratio:.4f}")

# Mean lengths give the ratio of mean distances for six unequal distances
rng = np.random.default_rng(4)
for _ in range(20):
    h_any = h * (1 + 0.05 * rng.uniform(-1, 1, 6))
    lengths = edge_lengths(h_any)
    neighbours = np.roll(h_any, 1) + np.roll(h_any, -1)
    assert np.all(lengths > 0)
    assert np.allclose(lengths, 2 / np.sqrt(3) * (neighbours - h_any))
    r_mean = lengths[::2].mean() / lengths[1::2].mean()
    assert np.isclose(speed_ratio(r_mean),
                      h_any[1::2].mean() / h_any[::2].mean())

# ---------- other shapes and the limits of the range ----------
print("OTHER LENGTH RATIOS")
for r_other in (1.0, 2.0, 5.0, 10.0):
    d = centre_distances(r_other, 1.0)
    assert np.isclose(d[1] / d[0], speed_ratio(r_other))
    print(f"r = {r_other:.0f}: v_b/v_a = {d[1]/d[0]:.4f}")
too_fast = edge_lengths(alternating(1, 2.1))
too_slow = edge_lengths(alternating(1, 0.49))
assert np.all(too_fast[1::2] == 0) and np.all(too_fast[::2] > 0)
assert np.all(too_slow[::2] == 0) and np.all(too_slow[1::2] > 0)
print(f"edges left at v_b/v_a = 2.10: {np.count_nonzero(too_fast)}")
print(f"edges left at v_b/v_a = 0.49: {np.count_nonzero(too_slow)}")

# ---------- growth that is not self-similar ----------
print("GROWTH THAT IS NOT SELF-SIMILAR")
drifted = length_ratio(h + alternating(h_a, 1.2 * h_a))
assert abs(drifted - r) > 0.1
print(f"r = 3 flake, v_b/v_a = 1.2, h_a doubled: r = {drifted:.3f}")
seed_edge = 2.0
seed_h = centre_distances(seed_edge, seed_edge)
late = []
for time in (600.0, 6000.0, 60000.0):
    late.append(length_ratio(seed_h + alternating(v_a, v_b) * time))
    print(f"hexagonal seed, v_b/v_a = 1.4, {time:.0f} s: r = {late[-1]:.3f}")
assert late[0] < late[1] < late[2] < r and r - late[2] < 0.01

# ---------- size of the neglected effects for the example ----------
print("NEGLECTED EFFECTS FOR THE SAME FINAL FLAKE")
print(f"seed edge = {seed_edge:.1f} um")
for name, short in (("hexagonal", seed_edge), ("triangular", 0.0)):
    start = centre_distances(seed_edge, short)
    moved = h - start
    true_ratio = moved[1] / moved[0]
    half = length_ratio(start + moved / 2)
    assert abs(true_ratio / ratio - 1) < 0.05 and abs(half - r) > 0.1
    print(f"{name} seed: true v_b/v_a = {true_ratio:.4f}"
          f" ({100*(true_ratio/ratio-1):+.1f}%), r at half time = {half:.3f}")

err = 0.5
low = speed_ratio((a - err) / (b + err))
high = speed_ratio((a + err) / (b - err))
assert low < ratio < high
print(f"reading error {err:.1f} um: v_b/v_a from {low:.3f} to {high:.3f}")

variation = 0.05
uneven = edge_lengths(h * (1 + variation * np.cos(ANGLES)))
pairs = [speed_ratio(x / y) for x in uneven[::2] for y in uneven[1::2]]
from_means = speed_ratio(uneven[::2].mean() / uneven[1::2].mean())
assert min(pairs) < ratio < max(pairs) and np.isclose(from_means, ratio)
print(f"speed variation +-{100*variation:.0f}%: one edge pair gives"
      f" {min(pairs):.3f} to {max(pairs):.3f}")
print(f"same flake, mean edge lengths give {from_means:.4f}")

last = 0.1                              # time fraction with equal speeds
early = brentq(lambda q: length_ratio(
    alternating(1 - last, q * (1 - last)) + last) - r, 1.0, 1.8)
before = length_ratio(alternating(1, early))
assert early > ratio and before > r
print(f"equal speeds in last {100*last:.0f}% of time: earlier v_b/v_a ="
      f" {early:.4f} ({100*(early/ratio-1):+.1f}%)")
print(f"length ratio before that last stage = {before:.3f}")

print("all tests passed")
```

Printed output:

```
EXAMPLE FLAKE
long edge a = 30.0 um, short edge b = 10.0 um
length ratio r = 3.00, growth time = 600 s
side of triangle from long edges = 50.00 um
side of triangle from short edges = 70.00 um
distance h_a = 14.434 um, h_b = 20.207 um
speed v_a = 24.06 nm/s, v_b = 33.68 nm/s
speed ratio v_b/v_a = 1.4000
lengthening rate: long 50.00 nm/s, short 16.67 nm/s
speed ratio from root search = 1.400000
MAGNIFICATION BY 0.1% ABOUT A FIXED POINT
centre: long-edge advances (nm) 14.43, 14.43, 14.43; ratio of means 1.4000
off-centre: long-edge advances (nm) 11.43, 14.20, 17.67; ratio of means 1.4000
OTHER LENGTH RATIOS
r = 1: v_b/v_a = 1.0000
r = 2: v_b/v_a = 1.2500
r = 5: v_b/v_a = 1.5714
r = 10: v_b/v_a = 1.7500
edges left at v_b/v_a = 2.10: 3
edges left at v_b/v_a = 0.49: 3
GROWTH THAT IS NOT SELF-SIMILAR
r = 3 flake, v_b/v_a = 1.2, h_a doubled: r = 2.286
hexagonal seed, v_b/v_a = 1.4, 600 s: r = 2.667
hexagonal seed, v_b/v_a = 1.4, 6000 s: r = 2.961
hexagonal seed, v_b/v_a = 1.4, 60000 s: r = 2.996
NEGLECTED EFFECTS FOR THE SAME FINAL FLAKE
seed edge = 2.0 um
hexagonal seed: true v_b/v_a = 1.4545 (+3.9%), r at half time = 2.667
triangular seed: true v_b/v_a = 1.3750 (-1.8%), r at half time = 3.200
reading error 0.5 um: v_b/v_a from 1.376 to 1.424
speed variation +-5%: one edge pair gives 1.386 to 1.410
same flake, mean edge lengths give 1.4000
equal speeds in last 10% of time: earlier v_b/v_a = 1.4444 (+3.2%)
length ratio before that last stage = 3.400
all tests passed
```
